# Charge Driven Through a Gate Oxide by a Plasma Antenna: test program

```python
"""Plasma charging of a gate oxide through an antenna.
Result under test: charge passed per gate area Q = R * Jp * t = 1 C/cm2
for antenna ratio R = 1000, net plasma current density Jp = 0.1 mA/cm2,
t = 10 s, when all collected current leaves through the gate oxide.
V: gate voltage, taken as the oxide voltage; F = V / oxide thickness.
Vf: local floating potential of the antenna relative to the substrate.
The test integrates the charge balance of the complete device in SI units.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, trapezoid
from scipy.optimize import brentq

q, hbar, m0 = const.e, const.hbar, const.m_e
eps0, kB = const.epsilon_0, const.k

# Inputs of the exercise
ratio = 1000.0
j_plasma = 0.1e-3            # A/cm2
duration = 10.0              # s

# Rough typical device and plasma parameters
gate_length_um, gate_width_um = 0.25, 4.0
t_ox, k_ox = 5e-9, 3.9       # m, relative permittivity
t_ild, k_ild = 500e-9, 2.9   # low-k dielectric under the antenna
barrier_ev, mass_ratio = 3.1, 0.42
j_ion = 1e-3                 # A/cm2
te_volt = 3.0                # electron temperature in volts
wafer_temp = 350.0           # K
poly_doping = 1e20           # cm^-3
trap_sheet = 1e12            # trapped electrons per cm2, mid-oxide
ild_leak = 1e-9              # A/cm2 through the low-k dielectric
q_breakdown = 10.0           # C/cm2, rough scale

# Formula side, in engineering units
j_oxide = ratio * j_plasma
dose = j_oxide * duration

# Device quantities in SI
area_gate = gate_length_um * gate_width_um * 1e-12
area_ant = ratio * area_gate
cap_total = eps0 * (k_ox * area_gate / t_ox + k_ild * area_ant / t_ild)

phi = barrier_ev * q
m_ox = mass_ratio * m0
fn_a = q**3 * m0 / (16 * np.pi**2 * hbar * m_ox * phi)       # A/V2
fn_b = 4 * np.sqrt(2 * m_ox) * phi**1.5 / (3 * hbar * q)     # V/m


def fn_density(volt):
    """Fowler-Nordheim current density in A/m2."""
    field = max(volt, 0.05) / t_ox
    return fn_a * field**2 * np.exp(-fn_b / field)


def emission_integral(volt, temp):
    """Tunnel current density in A/m2 from an integral over energy."""
    energy = np.linspace(-3.0, 2.5, 11001) * q
    field = volt / t_ox
    action = 4 * np.sqrt(2 * m_ox) * (phi - energy)**1.5
    transmission = np.exp(-action / (3 * hbar * q * field))
    supply = kB * temp * np.logaddexp(0.0, -energy / (kB * temp))
    prefactor = q * m0 / (2 * np.pi**2 * hbar**3)
    return prefactor * trapezoid(transmission * supply, energy)


def constant_source(volt):
    return j_plasma


def plasma_source(v_float):
    """Net current density in A/cm2 of ions minus retarded electrons."""
    def source(volt):
        exponent = min((volt - v_float) / te_volt, 50.0)
        return j_ion * (1 - np.exp(exponent))
    return source


def simulate(source, time):
    """Return gate voltage and charge passed per gate area in C/cm2."""
    def rate(_, state):
        current_in = source(state[0]) * 1e4 * area_ant
        current_ox = fn_density(state[0]) * area_gate
        return [(current_in - current_ox) / cap_total,
                current_ox / (area_gate * 1e4)]
    options = dict(method="Radau", rtol=1e-8, atol=1e-10)
    early = min(time, 3e-3)
    run = solve_ivp(rate, (0, early), [0.0, 0.0], max_step=5e-6, **options)
    assert run.success
    state = run.y[:, -1]
    if time > early:
        run = solve_ivp(rate, (early, time), state, **options)
        assert run.success
        state = run.y[:, -1]
    return state[0], state[1]


# Steady oxide voltage that carries the imposed current
v_ox = brentq(lambda v: fn_density(v) - j_oxide * 1e4, 1.0, 10.0)
field_ox = v_ox / t_ox
assert v_ox > barrier_ev     # triangular barrier applies

# Main result against the integrated charge balance
v_end, dose_sim = simulate(constant_source, duration)
stored = cap_total * v_ox / (area_gate * 1e4)
assert abs(dose_sim / dose - 1) < 1e-4
assert abs(v_end / v_ox - 1) < 1e-5
assert abs((dose - dose_sim) / stored - 1) < 0.01
charge_time = stored / j_oxide

# Short exposure: the charge is stored and does not cross the oxide
t_short = 0.2e-3
v_short, dose_short = simulate(constant_source, t_short)
short_is_stored = abs(dose_short) < 0.01 * j_oxide * t_short
assert short_is_stored

# Tunnelling law against the energy integral, cold and at wafer temperature
j_cold = emission_integral(v_ox, 10.0)
j_warm = emission_integral(v_ox, wafer_temp)
assert abs(j_cold / fn_density(v_ox) - 1) < 0.08   # exponent is not linear in energy
slope = 2 * np.sqrt(2 * m_ox * phi) / (hbar * q * field_ox)
angle = np.pi * slope * kB * wafer_temp
assert abs(j_warm / j_cold / (angle / np.sin(angle)) - 1) < 0.05
v_cold = brentq(lambda v: emission_integral(v, 10.0) - j_oxide * 1e4, 4, 8)
v_warm = brentq(lambda v: emission_integral(v, wafer_temp)
                - j_oxide * 1e4, 4, 8)

# Floating potential needed for complete collection
margin = -te_volt * np.log(1 - j_plasma / j_ion)
v_float_needed = v_ox + margin
v_full, dose_full = simulate(plasma_source(v_float_needed), duration)
assert abs(dose_full / dose - 1) < 1e-3

# Too small a floating potential: self-limited charge
v_float_low = 5.0
low_source = plasma_source(v_float_low)
v_low, dose_low = simulate(low_source, duration)
v_low_root = brentq(lambda v: ratio * low_source(v) * 1e4 - fn_density(v),
                    1.0, v_float_low)
assert abs(v_low / v_low_root - 1) < 1e-4
assert abs(dose_low / (fn_density(v_low_root) * 1e-4 * duration) - 1) < 0.01

# Jp read on a grounded antenna: charging stops at the margin voltage
grounded_source = plasma_source(margin)
assert abs(grounded_source(0.0) / j_plasma - 1) < 1e-9
v_grounded, dose_grounded = simulate(grounded_source, duration)
assert abs(v_grounded - margin) < 1e-4
assert abs(dose_grounded) < 1e-6

# Polysilicon depletion: full-depletion formula against Poisson-Boltzmann
eps_si = 11.7 * eps0
displacement = k_ox * eps0 * field_ox
donors = poly_doping * 1e6
v_poly = displacement**2 / (2 * q * eps_si * donors)
v_thermal = kB * wafer_temp / q
v_poly_pb = brentq(lambda p: p - v_thermal * (1 - np.exp(-p / v_thermal))
                   - v_poly, 1e-6, 3.0)
assert abs(v_poly_pb - v_poly) < 1.2 * v_thermal

# Trapped sheet charge: formula against integration of a thin charged layer
v_trap = q * trap_sheet * 1e4 * (t_ox / 2) / (k_ox * eps0)
depth = np.linspace(0, t_ox, 20001)
profile = np.exp(-0.5 * ((depth - t_ox / 2) / 0.2e-9)**2)
profile *= q * trap_sheet * 1e4 / trapezoid(profile, depth)
step = depth[1] - depth[0]
extra_field = np.cumsum(profile) * step / (k_ox * eps0)
assert abs(trapezoid(extra_field, depth) / v_trap - 1) < 0.01

leak_fraction = ild_leak * ratio / j_oxide
field_ild = v_ox / t_ild
carriers = dose_sim * area_gate * 1e4 / q


def show(label, value, unit=""):
    print(f"{label}: {value} {unit}".rstrip())


print("INPUTS")
show("antenna ratio", f"{ratio:.0f}")
show("net plasma current density", f"{j_plasma*1e3:.1f}", "mA/cm2")
show("exposure time", f"{duration:.0f}", "s")
show("gate length", f"{gate_length_um:.2f}", "um")
show("gate width", f"{gate_width_um:.1f}", "um")
show("gate area", f"{area_gate*1e12:.2f}", "um2")
show("antenna area", f"{area_ant*1e12:.0f}", "um2")
show("oxide thickness", f"{t_ox*1e9:.1f}", "nm")
show("oxide relative permittivity", f"{k_ox:.1f}")
show("low-k thickness", f"{t_ild*1e9:.0f}", "nm")
show("low-k relative permittivity", f"{k_ild:.1f}")
show("tunnel barrier", f"{barrier_ev:.1f}", "eV")
show("oxide mass / electron mass", f"{mass_ratio:.2f}")
show("ion current density", f"{j_ion*1e3:.1f}", "mA/cm2")
show("electron temperature", f"{te_volt:.1f}", "eV")
show("wafer temperature", f"{wafer_temp:.0f}", "K")
print("MAIN RESULT")
show("collected current", f"{j_plasma*1e4*area_ant*1e9:.3f}", "nA")
show("oxide current density", f"{j_oxide:.3f}", "A/cm2")
show("charge passed, formula", f"{dose:.4f}", "C/cm2")
show("charge passed, simulation", f"{dose_sim:.6f}", "C/cm2")
show("electrons through this gate", f"{carriers:.3e}")
show("rough charge to breakdown", f"{q_breakdown:.0f}", "C/cm2")
show("fraction of that charge", f"{100*dose/q_breakdown:.0f}", "%")
print("OXIDE VOLTAGE AND STORED CHARGE")
show("Fowler-Nordheim A", f"{fn_a:.3e}", "A/V2")
show("Fowler-Nordheim B", f"{fn_b*1e-8:.1f}", "MV/cm")
show("oxide field", f"{field_ox*1e-8:.2f}", "MV/cm")
show("oxide voltage", f"{v_ox:.2f}", "V")
show("total capacitance", f"{cap_total*1e15:.1f}", "fF")
show("stored charge per gate area", f"{stored*1e6:.1f}", "uC/cm2")
show("time to charge the antenna", f"{charge_time*1e3:.2f}", "ms")
show("short exposure", f"{t_short*1e3:.1f}", "ms")
show("gate voltage after it", f"{v_short:.2f}", "V")
show("under 1 % of its charge crossed the oxide", short_is_stored)
print("PLASMA LIMIT")
show("margin of floating potential", f"{margin:.3f}", "V")
show("floating potential needed", f"{v_float_needed:.2f}", "V")
show("charge passed with it", f"{dose_full:.4f}", "C/cm2")
show("lower floating potential", f"{v_float_low:.1f}", "V")
show("gate voltage with it", f"{v_low:.3f}", "V")
show("charge passed with it", f"{dose_low:.4f}", "C/cm2")
show("grounded-reading case stops at", f"{v_grounded:.3f}", "V")
print("OTHER NEGLECTED EFFECTS")
show("poly doping", f"{poly_doping:.0e}", "cm^-3")
show("poly depletion voltage", f"{v_poly:.2f}", "V")
show("current ratio, 350 K to 10 K", f"{j_warm/j_cold:.3f}")
show("voltage change, 10 K to 350 K", f"{(v_warm-v_cold)*1e3:.0f}", "mV")
show("trapped electrons assumed", f"{trap_sheet:.0e}", "cm^-2")
show("voltage rise from traps", f"{v_trap:.3f}", "V")
show("low-k field", f"{field_ild*1e-8:.3f}", "MV/cm")
show("low-k leakage assumed", f"{ild_leak:.0e}", "A/cm2")
show("share of current lost in low-k", f"{100*leak_fraction:.4f}", "%")
print("all tests passed")
```

It prints:

```
INPUTS
antenna ratio: 1000
net plasma current density: 0.1 mA/cm2
exposure time: 10 s
gate length: 0.25 um
gate width: 4.0 um
gate area: 1.00 um2
antenna area: 1000 um2
oxide thickness: 5.0 nm
oxide relative permittivity: 3.9
low-k thickness: 500 nm
low-k relative permittivity: 2.9
tunnel barrier: 3.1 eV
oxide mass / electron mass: 0.42
ion current density: 1.0 mA/cm2
electron temperature: 3.0 eV
wafer temperature: 350 K
MAIN RESULT
collected current: 1.000 nA
oxide current density: 0.100 A/cm2
charge passed, formula: 1.0000 C/cm2
charge passed, simulation: 0.999967 C/cm2
electrons through this gate: 6.241e+10
rough charge to breakdown: 10 C/cm2
fraction of that charge: 10 %
OXIDE VOLTAGE AND STORED CHARGE
Fowler-Nordheim A: 1.184e-06 A/V2
Fowler-Nordheim B: 241.6 MV/cm
oxide field: 11.42 MV/cm
oxide voltage: 5.71 V
total capacitance: 58.3 fF
stored charge per gate area: 33.3 uC/cm2
time to charge the antenna: 0.33 ms
short exposure: 0.2 ms
gate voltage after it: 3.43 V
under 1 % of its charge crossed the oxide: True
PLASMA LIMIT
margin of floating potential: 0.316 V
floating potential needed: 6.03 V
charge passed with it: 1.0000 C/cm2
lower floating potential: 5.0 V
gate voltage with it: 4.989 V
charge passed with it: 0.0359 C/cm2
grounded-reading case stops at: 0.316 V
OTHER NEGLECTED EFFECTS
poly doping: 1e+20 cm^-3
poly depletion voltage: 0.47 V
current ratio, 350 K to 10 K: 1.183
voltage change, 10 K to 350 K: -42 mV
trapped electrons assumed: 1e+12 cm^-2
voltage rise from traps: 0.116 V
low-k field: 0.114 MV/cm
low-k leakage assumed: 1e-09 A/cm2
share of current lost in low-k: 0.0010 %
all tests passed
```
